# First half: the two modes and their dipole matrix elements

## 1. Definitions and conventions

An electron of charge −e, with e > 0, and effective mass m moves in the xy plane. It is held by the potential

V₀(r) = m ω0² r² / 2, r² = x² + y²,

and a uniform magnetic field of strength B ≥ 0 points along +z. This system is called the Fock-Darwin dot. Gaussian units are used, with ħ, m and e kept in the algebra. The following symbols are used throughout:

ω_c = e B / (m c)

Ω = √(ω0² + ω_c²/4)

ω₊ = Ω + ω_c/2, ω₋ = Ω − ω_c/2

ℓ² = ħ / (m Ω)

Here ω_c is the cyclotron frequency, and ℓ is a length that will turn out to set the size of the ground state. For ω0 > 0 the root Ω is larger than ω_c/2, so both ω₊ and ω₋ are positive. Three identities follow from the definitions by adding, subtracting and multiplying:

ω₊ + ω₋ = 2Ω

ω₊ − ω₋ = ω_c

ω₊ ω₋ = Ω² − ω_c²/4 = ω0²

"Counterclockwise" means the sense that carries the +x axis toward the +y axis, as seen by an observer on the +z side looking down at the plane.

The model contains one electron. Its motion along z is taken to be frozen in a single state. Spin-orbit coupling is neglected. The spin still has a Zeeman energy in the field, but the position operator does not act on spin. A dipole transition therefore leaves the spin unchanged, the Zeeman energy is the same before and after, and it cancels from the transition energy. The spin is dropped from here on.

## 2. What Newton's equation says

The classical motion already contains the two frequencies, and it shows why they differ. The magnetic force on the charge −e is −(e/c) v × B. With B along z, v × B = B (v_y, −v_x), so Newton's equation reads

ẍ = −ω0² x − ω_c ẏ

ÿ = −ω0² y + ω_c ẋ

Multiply the second equation by i and add it to the first. With ζ = x + iy, the velocity terms are ω_c(−ẏ + iẋ) = iω_c(ẋ + iẏ), and so

ζ̈ = −ω0² ζ + i ω_c ζ̇

Try ζ = R exp(iνt). This is a circular orbit of radius R, counterclockwise for ν > 0 and clockwise for ν < 0. Substitution gives −ν² = −ω0² − ω_c ν, or

ν² − ω_c ν − ω0² = 0

ν = ω_c/2 ± Ω

The two roots are ν = ω₊ and ν = −ω₋. The dot has a fast counterclockwise orbit and a slow clockwise one.

The forces explain the splitting. At the point (R, 0), a counterclockwise electron has velocity (0, v) with v > 0, and the magnetic force is (−eBv/c, 0), which points inward. It adds to the restoring force and raises the frequency. For the clockwise orbit the velocity is reversed, the magnetic force points outward, and the frequency is lowered. With no confinement, the counterclockwise orbit is the ordinary cyclotron orbit of an electron.

What the classical argument does not yet give is the set of quantum levels and the transition probabilities between them.

## 3. The Hamiltonian in the symmetric gauge

A charge q enters the Hamiltonian through p − qA/c. With q = −e,

H = (p + eA/c)² / (2m) + m ω0² r² / 2

Choose the vector potential A = (B/2)(−y, x). Its curl along z is ∂A_y/∂x − ∂A_x/∂y = B/2 + B/2 = B, as required. Since eB/(2c) = mω_c/2, the components of the kinetic momentum are

p_x + eA_x/c = p_x − (m ω_c/2) y

p_y + eA_y/c = p_y + (m ω_c/2) x

In each line the two terms commute, because p_x commutes with y and p_y commutes with x. The squares can be expanded as for ordinary numbers:

(p_x − m ω_c y/2)² = p_x² − m ω_c y p_x + m² ω_c² y²/4

(p_y + m ω_c x/2)² = p_y² + m ω_c x p_y + m² ω_c² x²/4

Add them and divide by 2m. The cross terms combine into the angular momentum L_z = x p_y − y p_x with coefficient ω_c/2. The last terms give m ω_c² r²/8 = (m/2)(ω_c²/4) r², which has the form of the confinement and adds ω_c²/4 to ω0². Hence

H = p²/(2m) + m Ω² r²/2 + (ω_c/2) L_z

This is an isotropic oscillator of frequency Ω plus a term proportional to L_z. The plus sign comes from the negative charge.

The choice of gauge does not affect the dipole spectrum. Another time-independent gauge multiplies every state by the same position-dependent phase factor. That factor commutes with x and y and cancels from their matrix elements. The energies are unchanged as well.

## 4. Cartesian ladder operators

Define

a_x = (x/ℓ + iℓ p_x/ħ) / √2

and a_y in the same way. From [x, p_x] = iħ,

[a_x, a_x†] = (1/2) { [x/ℓ, −iℓp_x/ħ] + [iℓp_x/ħ, x/ℓ] } = (1/2)(1 + 1) = 1

The x operators commute with the y operators. Adding and subtracting a_x and a_x† gives

x = (ℓ/√2)(a_x + a_x†)

p_x = −i (ħ/(√2 ℓ)) (a_x − a_x†)

Insert these into the x part of the oscillator energy. Because ħ²/(mℓ²) = ħΩ and mΩ²ℓ² = ħΩ,

p_x²/(2m) + mΩ²x²/2 = (ħΩ/4) [ (a_x + a_x†)² − (a_x − a_x†)² ]

The terms a_x² and (a_x†)² cancel, and the mixed terms double:

= (ħΩ/2)(a_x a_x† + a_x† a_x) = ħΩ (a_x† a_x + 1/2)

The y part has the same form.

For the angular momentum, the prefactor of each product of a coordinate and a momentum is (ℓ/√2)(−iħ/(√2ℓ)) = −iħ/2. Thus

L_z = −(iħ/2) [ (a_x + a_x†)(a_y − a_y†) − (a_y + a_y†)(a_x − a_x†) ]

In the bracket, a_x a_y cancels against a_y a_x, and −a_x†a_y† cancels against +a_y†a_x†. The term a_x†a_y appears twice with a plus sign, and a_y†a_x appears twice with a minus sign. The result is

L_z = −iħ (a_x† a_y − a_y† a_x)

This is not diagonal in the Cartesian quantum numbers. An x quantum has no definite angular momentum, so a rotating combination is needed.

## 5. Circular ladder operators and the levels

Define

a_R = (a_x − i a_y)/√2, a_R† = (a_x† + i a_y†)/√2

a_L = (a_x + i a_y)/√2, a_L† = (a_x† − i a_y†)/√2

The letters R and L are labels for the two modes. Their senses of rotation follow from the algebra. The commutators are

[a_R, a_R†] = (1/2)(1 + (−i)(i)) = 1

[a_L, a_L†] = (1/2)(1 + (i)(−i)) = 1

[a_R, a_L†] = (1/2)(1 + (−i)(−i)) = 0

and [a_R, a_L] = 0, because it contains annihilation operators alone. The two modes are therefore independent oscillators.

Their number operators are

a_R†a_R = (1/2)(a_x†a_x + a_y†a_y − i a_x†a_y + i a_y†a_x)

a_L†a_L = (1/2)(a_x†a_x + a_y†a_y + i a_x†a_y − i a_y†a_x)

The sum is a_x†a_x + a_y†a_y. The difference, first minus second, is −i(a_x†a_y − a_y†a_x), which is L_z/ħ. Writing N_R and N_L for the number operators,

L_z = ħ (N_R − N_L)

H = ħΩ (N_R + N_L + 1) + (ħω_c/2)(N_R − N_L)

Collect the coefficient of N_R, which is ħ(Ω + ω_c/2), and that of N_L, which is ħ(Ω − ω_c/2). The constant ħΩ is half of ħ(ω₊ + ω₋). Therefore

H = ħω₊ (N_R + 1/2) + ħω₋ (N_L + 1/2)

The eigenstates |n_R, n_L⟩ carry two non-negative integers and have energy

E(n_R, n_L) = ħω₊ (n_R + 1/2) + ħω₋ (n_L + 1/2)

No states are missing. For a total number N of quanta there are N + 1 choices of (n_R, n_L), as many as there are of (n_x, n_y). The circular states are orthonormal combinations of the Cartesian ones with the same N, so they span the same space.

The ground state is annihilated by a_R and a_L, and hence by a_x and a_y. The condition a_x ψ = 0 reads (x/ℓ + ℓ ∂/∂x) ψ = 0, and similarly for y. Its solution is a Gaussian proportional to exp(−r²/(2ℓ²)), which gives ℓ its meaning.

An R quantum adds +ħ to L_z and costs ħω₊. An L quantum adds −ħ and costs ħω₋. These are the quantum counterparts of the fast counterclockwise and slow clockwise orbits.

## 6. Position operators and selection rules

The combination x + iy is

x + iy = (ℓ/√2) [ (a_x + i a_y) + (a_x† + i a_y†) ]

The first bracket is √2 a_L and the second is √2 a_R†. Hence

x + iy = ℓ (a_L + a_R†)

and the adjoint is

x − iy = ℓ (a_R + a_L†)

Both terms in x + iy raise L_z by ħ: one removes an L quantum, the other adds an R quantum. Both terms in x − iy lower L_z by ħ.

The usual ladder relations, a†|n⟩ = √(n+1) |n+1⟩ and a|n⟩ = √n |n−1⟩, now give all nonzero elements. Starting from |n_R, n_L⟩, the squared elements of x + iy are

to |n_R + 1, n_L⟩: ℓ² (n_R + 1), energy change +ħω₊

to |n_R, n_L − 1⟩: ℓ² n_L, energy change −ħω₋

and those of x − iy are

to |n_R − 1, n_L⟩: ℓ² n_R, energy change −ħω₊

to |n_R, n_L + 1⟩: ℓ² (n_L + 1), energy change +ħω₋

This is the reason for having two lines. The dot has infinitely many levels with many different spacings, but the position operator is linear in the ladder operators. It changes one quantum of one mode at a time, and every R step has the same energy, as has every L step.

For linear polarization one needs x, which is half the sum of x + iy and x − iy:

x = (ℓ/2)(a_R + a_R† + a_L + a_L†)

The four terms lead to four different final states, so they do not interfere. Their squared elements are ℓ²/4 times n_R, n_R + 1, n_L and n_L + 1 respectively.

The argument depends on the parabolic shape. If a term such as r⁴ is added to the potential, H is no longer a sum of two independent oscillator energies. The steps are then not in general equally spaced, and the eigenstates mix different numbers of quanta. Neither the two-line rule nor the matrix elements above can then be taken over.

## 7. The levels in one example

Take the round model parameters m = 0.07 electron masses, ħω0 = 4 meV and B = 30 kG. The formula for the cyclotron frequency gives

ħω_c = ħeB/(mc) = 4.9615 meV

Half of this is 2.4807 meV (from the unrounded value 4.96147 meV). Then

ħΩ = √(4² + 2.4807²) meV = √22.154 meV = 4.707 meV

ħω₊ = 4.707 + 2.481 = 7.188 meV

ħω₋ = 4.707 − 2.481 = 2.226 meV

The length is ℓ = 15.2 nm, so the squared element of x from the ground state is ℓ²/4 = 57.8 nm² for each of the two upward transitions. The field has separated the energies by more than a factor of three, yet the two matrix elements are equal. Any difference in absorption strength must therefore come from the frequency.

# Second half: absorption, strengths and limits

## 8. Results carried forward

The electron has charge −e and effective mass m, and B points along +z. The frequencies are ω_c = eB/(mc), Ω = √(ω0² + ω_c²/4) and ω± = Ω ± ω_c/2, and the length is given by ℓ² = ħ/(mΩ). The energies are

E(n_R, n_L) = ħω₊ (n_R + 1/2) + ħω₋ (n_L + 1/2)

and the position operators are

x + iy = ℓ (a_L + a_R†), x − iy = ℓ (a_R + a_L†)

x = (ℓ/2)(a_R + a_R† + a_L + a_L†)

An R quantum carries angular momentum +ħ and an L quantum carries −ħ.

## 9. Which light drives which line

Let light travel along the z axis, so that its electric field lies in the plane. The wavelength is taken to be much longer than the dot, so that the field is uniform across it. This is the electric-dipole approximation. A uniform field E(t) has the potential −E·r, and the charge −e then has the energy

V(t) = e E(t)·r

Consider a field of constant magnitude E0 that rotates counterclockwise, with ω > 0:

E(t) = E0 (cos ωt, sin ωt)

The product

(x + iy) exp(−iωt) = x cos ωt + y sin ωt + i (y cos ωt − x sin ωt)

has an adjoint with the opposite sign in front of i. Adding the two doubles the first part and removes the second, so

V(t) = (eE0/2) [ (x + iy) exp(−iωt) + (x − iy) exp(iωt) ]

To first order in V, the amplitude for a transition from i to f is

c_f(T) = −(i/ħ) ∫₀ᵀ ⟨f|V(t)|i⟩ exp(iω_fi t) dt, ω_fi = (E_f − E_i)/ħ

A term in exp(−iωt) builds up when ω_fi = ω, which is absorption. A term in exp(iωt) builds up when ω_fi = −ω, which is stimulated emission. Now examine each operator:

- a_R† comes with exp(−iωt) and has ω_fi = ω₊. It is resonant at ω = ω₊.
- a_L comes with exp(−iωt) and has ω_fi = −ω₋. It is not resonant at any positive ω.
- a_R comes with exp(iωt) and has ω_fi = −ω₊. It is resonant at ω = ω₊.
- a_L† comes with exp(iωt) and has ω_fi = ω₋. It is not resonant at any positive ω.

Counterclockwise light therefore has one resonance, at ω₊. For clockwise light, E = E0 (cos ωt, −sin ωt), the operators x + iy and x − iy change places in V. The same inspection then gives one resonance, at ω₋.

The light turns with the orbit it excites. Absorption at ω₊ raises L_z by ħ, and absorption at ω₋ lowers it by ħ. If the field direction or the sign of the charge is reversed, ω_c changes sign in the Hamiltonian and the two senses are exchanged.

## 10. Absorbed power and cross-section

Take counterclockwise light near ω₊, and let F be the matrix element of the operator multiplying exp(−iωt). The time integral gives the probability

|c_f|² = (|F|²/ħ²) · 4 sin²(δT/2)/δ², δ = ω_fi − ω

As a function of δ, the last factor is a peak of area 2πT whose width shrinks as T grows. For weak light acting for a long time it can be replaced by 2πT δ(ω_fi − ω), where the delta function is meant to be integrated over the spectrum of the light. Dividing by T gives the golden-rule rate

W = (2π/ħ²) |F|² δ(ω_fi − ω)

The field must be weak enough for the transition probability to stay small.

For a downward step, F is the matrix element of the operator multiplying exp(iωt), and the same argument gives the same rate with δ(ω_fi + ω) in place of δ(ω_fi − ω). From |n_R, n_L⟩ the squared elements are

upward: |F|² = (e²E0²/4) ℓ² (n_R + 1)

downward: |F|² = (e²E0²/4) ℓ² n_R

Each upward step takes ħω₊ from the light and each downward step returns it. The net power contains (n_R + 1) − n_R = 1:

P = ħω₊ (2π/ħ²)(e²E0²/4)(ħ/(mΩ)) δ(ω − ω₊)

The powers of ħ cancel, leaving

P = (π e² E0²/(2m)) (ω₊/Ω) δ(ω − ω₊)

For clockwise light the same calculation with the L mode replaces ω₊ by ω₋. The absorption rate alone grows with n, but the net power is the same for every state |n_R, n_L⟩. It is therefore the same for any statistical mixture of these states, including a thermal one.

The intensity of a wave whose field has constant magnitude E0 is I = cE0²/(4π). Dividing P by I gives the net absorption cross-section for the matching circular polarization:

σ(ω) = (2π²e²/(mc)) (ω±/Ω) δ(ω − ω±)

This is for a dot in surroundings of refractive index one. In a semiconductor host, the relation between field and intensity is different, and this prefactor cannot be used unchanged.

## 11. Oscillator strengths and the sum rule

For x-polarized light the oscillator strength of a transition is

f_fi = (2m ω_fi/ħ) |⟨f|x|i⟩|²

It is positive for absorption and negative for emission. With mℓ²/ħ = 1/Ω, the R mode contributes

upward: (2mω₊/ħ)(ℓ²/4)(n_R + 1) = (ω₊/(2Ω))(n_R + 1)

downward: −(ω₊/(2Ω)) n_R

The L mode gives the same expressions with ω₋ and n_L. Adding the two terms of each mode gives the net strengths

f₊ = ω₊/(2Ω), f₋ = ω₋/(2Ω)

or, written with the splitting,

f± = 1/2 ± ω_c/(4Ω)

Their sum is (ω₊ + ω₋)/(2Ω) = 1. This agrees with a general sum rule, which does not use the ladder operators. For an eigenstate i, inserting a complete set of states gives

⟨i| [x, [H, x]] |i⟩ = 2 Σ_f (E_f − E_i) |⟨f|x|i⟩|²

On the left, the potential and the vector potential depend on position alone and commute with x. The kinetic energy gives [H, x] = −iħ(p_x + eA_x/c)/m, and so

[x, [H, x]] = −(iħ/m)(iħ) = ħ²/m

Multiplying both expressions by m/ħ² gives Σ_f f_fi = 1. The magnetic field moves strength from one line to the other but does not change the total.

To connect f with absorption, let the field be E0 cos ωt along x. Then V = (eE0/2) x [exp(−iωt) + exp(iωt)]. The net squared element of x for each line is ℓ²/4, so the power is

P = ħω± (2π/ħ²)(e²E0²/4)(ℓ²/4) δ(ω − ω±) = (πe²E0²/(4m)) f± δ(ω − ω±)

The time-averaged intensity is now cE0²/(8π), because the average of cos² is 1/2. Dividing gives

σ(ω) = (2π²e²/(mc)) f± δ(ω − ω±)

The prefactor is the same as for circular light. It is therefore consistent to call ω±/Ω the strength for matching circular light. It is twice f±, because a linearly polarized wave puts half its intensity into each circular component. The circular strength of the upper line can exceed one. The average over the two polarizations is (ω₊ + ω₋)/(2Ω) = 1, so this does not conflict with the sum rule.

## 12. The same power from classical mechanics

Since ħ cancelled from the power, a classical calculation should give the same area. Add a weak damping rate γ to Newton's equation and apply the counterclockwise field, for which E_x + iE_y = E0 exp(iωt). With ζ = x + iy,

ζ̈ + γζ̇ − iω_c ζ̇ + ω0² ζ = −(eE0/m) exp(iωt)

The steady solution ζ = Z exp(iωt) has

Z = −(eE0/m)/(D + iγω), D = ω0² + ω_c ω − ω²

The power delivered by the electric force is −eE0 Re(iωZ), which becomes

P(ω) = (e²E0²/m) γω²/(D² + γ²ω²)

The earlier quadratic equation factors D as −(ω − ω₊)(ω + ω₋). Near ω₊ the second factor is ω₊ + ω₋ = 2Ω, so D ≈ −2Ω(ω − ω₊). For small γ the peak is a Lorentzian, and its area follows from

∫ ds / (4Ω²s² + γ²ω₊²) = π/(2Ωγω₊)

∫ P dω = (e²E0²/m) γω₊² · π/(2Ωγω₊) = πe²E0² ω₊/(2mΩ)

This is the quantum result. The damping sets the width of the line but, when it is small, not its area. For clockwise light small means γ ≪ ω₋. The clockwise power also contains a broad background above the line, and its area relative to that of the line is about γ/(πω₋). With γ = 0.05 ω0 the integrated clockwise power exceeds the formula by about 3 percent at ω_c = 1.24 ω0 and by 17 percent at ω_c = 10 ω0.

A numerical test solved the damped equations for both senses of rotation, with the parameters of section 7 and γ = 2 × 10⁻⁴ ω0. The ratio of the integrated power to the formula was 0.99996 for counterclockwise and 1.00010 for clockwise light. The quantum side was tested separately by diagonalizing the Hamiltonian in an oscillator basis whose frequency differs from Ω. The net strengths from the ground state and from the state n_R = 1, n_L = 2 agreed: both gave 0.7635 for the upper line and 0.2365 for the lower line.

## 13. Weak field

At B = 0 both lines lie at ω0, each with strength 1/2 for linear light. For ω_c ≪ ω0, expanding the root gives Ω ≈ ω0 + ω_c²/(8ω0), so

ω± ≈ ω0 ± ω_c/2 + ω_c²/(8ω0)

f± ≈ 1/2 ± ω_c/(4ω0)

To first order the lines separate symmetrically about ω0, and the upper one gains the strength that the lower one loses.

## 14. The cyclotron limit

Now let ω_c ≫ ω0, and set ε = (ω0/ω_c)². Then

Ω = (ω_c/2)√(1 + 4ε) = (ω_c/2)(1 + 2ε − 2ε² + …)

Adding and subtracting ω_c/2 gives

ω₊ = ω_c (1 + ε − ε² + …)

ω₋ = ω_c (ε − ε² + …)

For the strengths, use ω_c/(2Ω) = (1 + 4ε)^(−1/2) = 1 − 2ε + 6ε² + …, so that

f₊ = 1 − ε + 3ε² + …

f₋ = ε − 3ε² + …

To leading order the upper line lies at ω_c and has all the strength. The lower line moves toward zero frequency as ω0²/ω_c, and its strength falls as ω0²/ω_c².

The lower line is not weaker than the upper one because of a smaller matrix element. From the ground state, both lines have |⟨f|x|i⟩|² = ℓ²/4 at every field, so the ratio of their strengths is the ratio of their frequencies, f₋/f₊ = ω₋/ω₊. The common element itself shrinks as the field grows, because ℓ²/4 = ħ/(4mΩ) ≈ ħ/(2mω_c). For the upper line the rising frequency compensates for this. For the lower line the frequency falls as well, and the two factors of 1/ω_c together give the decrease as ω0²/ω_c².

The slow mode has a simple mechanical meaning. At low frequency the acceleration can be neglected, so the magnetic and confining forces must balance. On a clockwise circle of radius R and speed v, the magnetic force mω_c v points outward and the confining force mω0²R points inward. Equating them gives

v/R = ω0²/ω_c

This is the leading form of ω₋. The slow motion is the drift of the centre of the cyclotron orbit around the dot. Without confinement the centre has no reason to drift. Adding an L quantum then costs no energy, which is the degeneracy of the Landau levels. What remains is a single absorption line at ω_c, driven by counterclockwise light: cyclotron resonance.

## 15. Numbers

For m = 0.07 electron masses, ħω0 = 4 meV and B = 30 kG, the mode energies are ħω₊ = 7.188 meV and ħω₋ = 2.226 meV. As frequencies the lines lie at

upper: 1.738 THz

lower: 0.538 THz

The strengths for x-polarized light are

f₊ = 7.188/(2 × 4.707) = 0.764

f₋ = 2.226/(2 × 4.707) = 0.236

For matching circular light they are 1.527 and 0.473. Integrated over photon energy, the cross-section for unit strength is

2π²e²ħ/(mc) = 156.8 nm² meV

so the two lines have the areas

upper: 156.8 × 1.527 = 239.4 nm² meV

lower: 156.8 × 0.473 = 74.2 nm² meV

These areas use the prefactor for refractive index one. A mass of 0.07 belongs to a semiconductor, and inside a host of index n the intensity is I = ncE0²/(4π), so the areas are divided by n. For n = 3.6 they become 66.5 and 20.6 nm² meV.

The line positions can also be read backward. Their difference, 7.188 − 2.226 = 4.962 meV, is ħω_c up to rounding and gives the mass if B is known. Their product, 7.188 × 2.226 = 16.0 meV², is (ħω0)² and gives the confinement. Both readings rest on the model: a circular, parabolic dot and a constant mass. In an elliptical dot the product is ω_x ω_y, but the difference exceeds ω_c. At this field it does so by 0.3 percent for ω_x/ω_y = 1.10 and by 4 percent for 1.44. An added term 0.05 ħω0 (r²mω0/ħ)² leaves the difference of the two main lines from the ground state at ω_c but raises their product by 30 percent. A nonparabolic band, E(1 + αE) = kinetic energy with α = 0.6 per eV as is typical of GaAs, lowers the upper line to 7.15 meV at 30 kG and to 17.13 meV at 100 kG. The mass read from the difference is then 0.0705 and 0.0714 instead of 0.07. The numbers in this section are those of the model, not of a particular material.

The change with field is as follows, with energies in meV:

B = 0: lines 4.00 and 4.00, strengths 0.500 and 0.500

B = 10 kG: lines 4.91 and 3.26, strengths 0.601 and 0.399

B = 30 kG: lines 7.19 and 2.23, strengths 0.764 and 0.236

B = 100 kG: lines 17.45 and 0.92, strengths 0.950 and 0.050

At 100 kG, ħω_c is 16.54 meV and ε = 0.0585. The leading estimate for the lower line, ω0²/ω_c, gives 0.967 meV against the full value of 0.917 meV. It is too high by about 6 percent of the full value. The estimate ω_c + ω0²/ω_c for the upper line gives 17.51 meV, too high by 0.3 percent.

The leading estimate for the lower strength is ε itself, 0.0585 against 0.0499, which is too high by 17 percent of the full value. The expansions account for this difference in quality. The next term reduces ω₋ by a fraction ε, but it reduces f₋ by a fraction 3ε. The lower strength is therefore slower to reach its limiting form than the lower frequency.

Computed values

```
INPUT
mass / electron mass = 0.07
hbar*omega0 = 4.000 meV
B = 30.0 kG
RESULTS AT THIS FIELD
hbar*omega_c = 4.9615 meV
hbar*Omega = 4.7068 meV
length l = sqrt(hbar/(m Omega)) = 15.208 nm
squared element of x, each line, l^2/4 = 57.82 nm^2
upper line energy = 7.1875 meV
upper line frequency = 1.7379 THz
upper strength, x-polarized = 0.7635
upper strength, matching circular = 1.5271
upper integrated cross-section, matching circular = 239.44 nm^2 meV
lower line energy = 2.2261 meV
lower line frequency = 0.5383 THz
lower strength, x-polarized = 0.2365
lower strength, matching circular = 0.4729
lower integrated cross-section, matching circular = 74.16 nm^2 meV
cross-section for unit strength = 156.80 nm^2 meV
FIELD TABLE: B(kG), hbar*omega_c, upper, lower (meV), f+, f- (x-pol.)
   0.0    0.0000    4.0000    4.0000   0.5000   0.5000
  10.0    1.6538    4.9115    3.2577   0.6012   0.3988
  30.0    4.9615    7.1875    2.2261   0.7635   0.2365
 100.0   16.5382   17.4549    0.9166   0.9501   0.0499
STRONG-FIELD ESTIMATES AT 100 kG
upper, omega_c + omega0^2/omega_c: 17.5057 meV
lower, omega0^2/omega_c: 0.9675 meV
lower strength, (omega0/omega_c)^2: 0.0585
CHECKS (frequencies in units of omega0)
largest line-position error, diagonalization: 2.2e-14
largest strength error, diagonalization: 4.8e-15
largest error of the lowest 12 levels: 1.7e-14
net f+, f- from ground state: 0.7635, 0.2365
net f+, f- from n_R=1, n_L=2: 0.7635, 0.2365
damping rate in Newton test = 2.0e-04 omega0
Newton power / formula, counterclockwise: 0.99996
Newton power / formula, clockwise: 1.00010
```
